\section*{Hops per deposition in epitaxial growth: rate ratio times coverage}

\section{Problem}

Atoms land on a crystal surface and wander over it before they are built into the crystal. A landed atom that is still free to move is called an adatom. The surface has $N$ equivalent adsorption sites. Atoms arrive at a rate $F$ per site, and each adatom hops to a neighbouring site at a rate $h$. The coverage $\theta$ is the number of adatoms per site, averaged over time.

\begin{enumerate}
\item Each adatom hops $10^7$ times faster than atoms arrive per site, and $\theta=10^{-5}$. Show that, on average, 100 hops occur per deposition.
\item The coverage was given above, but on a real surface something must fix it. Suppose that adatoms are captured by parallel steps, $P$ columns of sites apart. Which $P$ is consistent with part 1?
\end{enumerate}

Three conventions matter. The rate $h$ is the total over all hop directions, and it is the same for every adatom. The rate $F$ belongs to one site, not to the whole surface. ``Hops per deposition'' means the expected number of hops in a long time divided by the expected number of arrivals in that time. Only the ratio
\begin{equation}
R=\frac{h}{F}=10^7
\end{equation}
will enter the answers. It is a pure number, so the algebra is the same in atomic units as in any others.

\section{First estimate by scaling}

\subsection{The number of hops}

Comparing one adatom with one site gives $10^7$ hops per arrival. This is not yet the number wanted, because there are far more sites than adatoms. At a coverage of $10^{-5}$, one adatom shares the surface with $1/\theta=10^5$ sites, and each of them can receive the next atom. An arrival somewhere on this patch therefore comes after a time of order
\begin{equation}
t_{\rm arr}\sim\frac{1}{10^5F}.
\end{equation}
In that time the one adatom makes about
\begin{equation}
h\,t_{\rm arr}\sim\frac{10^7F}{10^5F}=100
\end{equation}
hops. The estimate treats the adatom number as fixed at one and the waiting time as if it had a definite value. Whether fluctuations change the factor remains to be seen.

\subsection{The terrace}

A random walker covers a distance of order $\sqrt{m}$ site spacings in $m$ hops. To reach a step it must cover a distance of order $P$. Hence
\begin{equation}
m\sim P^2,\qquad \theta\sim\frac{P^2}{R},
\label{eq:scaling}
\end{equation}
where the second relation uses $m\sim R\theta$. For $m=100$ this suggests $P\sim10$. Scaling cannot supply the numerical factor in front of $P^2$.

\section{Exact solution: counting the events}

\subsection{The mean}

Let $n(t)$ be the number of adatoms at time $t$. In a short interval $dt$ each of them hops with probability $h\,dt$, so the expected number of hops is $h\,n(t)\,dt$. Adding the intervals up to a time $T$ gives
\begin{equation}
\langle H\rangle=h\int_0^T\langle n(t)\rangle\,dt .
\end{equation}
By the definition of coverage, the integral equals $N\theta T$, where the average in $\theta$ is taken over this same time. Every site receives atoms at the rate $F$, so the expected number of arrivals is $\langle A\rangle=NFT$. Therefore
\begin{equation}
m\equiv\frac{\langle H\rangle}{\langle A\rangle}
=\frac{hN\theta T}{NFT}=\frac{h}{F}\,\theta=R\theta .
\label{eq:main}
\end{equation}
Both the size of the surface and the counting time cancel. With the given values,
\begin{equation}
m=10^7\times10^{-5}=100,
\end{equation}
which is the result asked for in part 1.

The number of adatoms may fluctuate or drift during the count, since only its time average enters. The result does depend on the meaning of $h$. On a square lattice with four equal hop directions, a rate of $10^7F$ \emph{per direction} would mean $h=4\times10^7F$ and $m=400$. If the adatoms have different hop rates, $h$ must be replaced by the average rate over the adatoms present.

\subsection{The scatter about the mean}

The number 100 is an average. To find the scatter, hold the number of adatoms fixed at $N\theta$, as if each arrival were balanced at once by a capture. Hops then occur at the total rate $N\theta h$ and arrivals at the total rate $NF$. The probability that the next event is a hop is
\begin{equation}
p=\frac{N\theta h}{N\theta h+NF}=\frac{m}{m+1}.
\end{equation}
Since the rates do not depend on what happened before, successive events are independent. Finding $k$ hops between two arrivals requires $k$ hops followed by one arrival:
\begin{equation}
P_k=(1-p)\,p^k .
\end{equation}
The sums needed follow from $\sum_k p^k=1/(1-p)$ by differentiating once and twice with respect to $p$:
\begin{align}
\langle k\rangle&=(1-p)\,\frac{p}{(1-p)^2}=\frac{p}{1-p}=m,\\
\langle k(k-1)\rangle&=(1-p)\,\frac{2p^2}{(1-p)^3}=2m^2 .
\end{align}
The variance is therefore
\begin{equation}
\langle k(k-1)\rangle+\langle k\rangle-\langle k\rangle^2
=2m^2+m-m^2=m(m+1).
\end{equation}
For $m=100$ the standard deviation is $\sqrt{10100}=100.5$, as large as the mean itself. The chance that no hop at all separates two arrivals is $P_0=1/(m+1)=1/101=0.0099$.

These statements were tested by giving every one of $10^6$ sites and 10 adatoms its own independent random clock. About $2.0\times10^4$ arrivals were counted. There were 100.2 hops per arrival, the standard deviation was 101.4, and a fraction 0.0106 of the intervals contained no hop. The differences from the formulas are of the size expected from a sample this large.

\subsection{The same number as hops in a lifetime}

In a steady state, $m$ has a second meaning. Let $\tau$ be the mean time between an atom's arrival and its capture, counted as zero for an atom that lands directly on a capturing site. In a long time $T$, $NFT$ atoms arrive, and together they spend a time $NFT\tau$ as adatoms. This total is also $N\theta T$, apart from end effects that become negligible for large $T$. Hence
\begin{equation}
\theta=F\tau,\qquad h\tau=\frac{h\theta}{F}=m .
\label{eq:life}
\end{equation}
An atom makes on average 100 hops before it is captured. Unlike Eq.~\eqref{eq:main}, this reading requires a steady state. During the first moments of growth on an empty surface, hops per deposition and hops per completed life are different numbers.

\section{Exact solution: what fixes the coverage}

\subsection{Steps that capture from both sides}

Take a square lattice with straight steps. Columns are numbered $x=0,1,\dots,P$ across a terrace. Column $0$ lies at the foot of the step that bounds the terrace on one side, and an atom reaching it is captured. Column $P$ is column $0$ of the next, lower terrace, so it captures too. One period contains $P$ columns, $x=0$ to $P-1$, and all of them receive atoms. The adatoms do not interact.

Let $\theta_x$ be the mean number of adatoms per site in column $x$. Hops along the step do not change $x$. Hops across the terrace occur at the rate $h/4$ in each of two directions. In a steady state, gain equals loss:
\begin{equation}
F+\frac h4\left(\theta_{x-1}+\theta_{x+1}\right)-\frac h2\theta_x=0,
\qquad \theta_0=\theta_P=0,
\label{eq:balance}
\end{equation}
for $1\le x\le P-1$. Multiplying by $4/h$ gives
\begin{equation}
\theta_{x-1}-2\theta_x+\theta_{x+1}=-\frac4R .
\end{equation}
The second difference of $x^2$ is $(x-1)^2-2x^2+(x+1)^2=2$, while that of a linear function vanishes. The solution is thus $-2x^2/R$ plus a linear function. The condition at $x=0$ removes the constant, and the condition at $x=P$ fixes the slope at $2P/R$:
\begin{equation}
\theta_x=\frac{2}{R}\,x(P-x).
\label{eq:profile}
\end{equation}
The coverage is the average over all $P$ columns. With the standard sums of $x$ and $x^2$,
\begin{align}
\sum_{x=0}^{P-1}x(P-x)
&=\frac{P^2(P-1)}2-\frac{(P-1)P(2P-1)}6\nonumber\\
&=\frac{P(P-1)}6\,(3P-2P+1)=\frac{P(P^2-1)}6 .
\end{align}
Multiplication by $2/(RP)$ then gives
\begin{equation}
\theta=\frac{P^2-1}{3R},\qquad m=R\theta=\frac{P^2-1}{3}.
\label{eq:terrace}
\end{equation}

The value $m=100$ would need $P^2=301$, which lies between $17^2=289$ and $18^2=324$. The closer whole number is $P=17$, for which
\begin{equation}
m=\frac{288}{3}=96,\qquad \theta=9.6\times10^{-6}.
\end{equation}
This answers part 2: the given coverage belongs to steps about 17 columns apart.

An event-by-event simulation of deposition, hopping and capture on such a terrace, with 12\,000 depositions, tests the whole chain. It gave a time-averaged coverage of $9.48\times10^{-6}$ and 95.3 hops per deposition, while $R$ times the simulated coverage was 94.8. The mean adatom life multiplied by $h$ was 95.3, in agreement with Eq.~\eqref{eq:life}. Hops in one chosen direction numbered 23.8 per deposition, a quarter of the total.

For wide terraces the lattice result passes into ordinary diffusion. With site spacing $a$, width $L=Pa$ and diffusion coefficient $D=ha^2/4$, Eq.~\eqref{eq:balance} becomes $D\,\theta''=-F$. Its solution $\theta=Fy(L-y)/(2D)$, with $y=xa$, has the mean $FL^2/(12D)=P^2/(3R)$. At $P=17$ this gives $m=96.3$ instead of 96, an error of 0.3\% relative to the lattice result.

\subsection{A step that is hard to descend}

An adatom at the upper edge of a step often meets an extra barrier when it tries to go down. Let the rate of this one hop, from column $P-1$ to column $P$, be $sh/4$ with $0\le s\le1$. All other hops are unchanged. The balance in the last column becomes
\begin{equation}
F+\frac h4\theta_{P-2}-\frac h4(1+s)\,\theta_{P-1}=0 .
\label{eq:edge}
\end{equation}
The other columns still obey Eq.~\eqref{eq:balance}, so the solution that vanishes at $x=0$ has the form
\begin{equation}
\theta_x=\frac2R\,x(B-x).
\end{equation}
Continue this parabola to $x=P$, where its value $\tilde\theta_P$ is an auxiliary number and not a real coverage. The parabola satisfies the unmodified balance at $x=P-1$. Subtracting Eq.~\eqref{eq:edge} from that balance leaves $\tilde\theta_P=(1-s)\theta_{P-1}$, or
\begin{equation}
P(B-P)=(1-s)(P-1)(B-P+1).
\end{equation}
Collecting the terms in $B$ gives
\begin{equation}
B=\frac{P^2-(1-s)(P-1)^2}{P-(1-s)(P-1)}
=\frac{2P-1+s(P-1)^2}{1+s(P-1)} .
\end{equation}
For $s=1$ this returns $B=P$, as it must. Averaging over the $P$ columns with the same sums as before,
\begin{equation}
R\theta=(P-1)\left(B-\frac{2P-1}{3}\right).
\label{eq:barrier}
\end{equation}
The hop count is slightly smaller than $R\theta$, because adatoms in the last column hop at the reduced total rate $h(3+s)/4$. The missing hops per deposition are
\begin{equation}
R\theta-m=\frac{1-s}{4}\,\frac{R\,\theta_{P-1}}{P}
=\frac{(1-s)(P-1)(B-P+1)}{2P}.
\label{eq:missing}
\end{equation}
In the limit $s=0$, where only the foot of a step captures, $B=2P-1=33$ for $P=17$. Then $R\theta=16\times(33-11)=352$ and $m=352-8=344$. Closing one exit raises the number of hops by a factor of 3.6, because an adatom may now have to cross the full terrace.

\section{Comparison of estimate and solution}

For the number of hops, the scaling estimate and the exact mean agree, both giving 100. The reason is visible in Eq.~\eqref{eq:main}: expected numbers of events are proportional to rates, so fluctuations in the adatom number and in the waiting times do not alter the factor. What the estimate misses is the scatter. A definite waiting time suggests about 100 hops in every interval, whereas with a fixed adatom number the standard deviation is 100.5.

For the terrace, scaling finds the correct power of $P$ but not the factor. At $P=17$ the estimate \eqref{eq:scaling} gives 289 hops, three times the exact 96. Every adatom starts within half a terrace width of a step, which lowers the count: for large $P$, the hops across the terrace average only $P^2/6$. Two-dimensional motion acts the other way, since half of the hops run along the step and bring the adatom no nearer to it. The net factor is $1/3$ for large $P$. Read backwards, the estimate $P\sim10$ is too small by about $\sqrt3$.

\section{Numbers for copper on a stepped surface}

Copper growing on a stepped Cu(100) surface, whose sites form a square lattice, gives the ratio a concrete setting. The following values are rough: a hop barrier of $E=0.4$~eV, a total prefactor $\nu=10^{13}$~s$^{-1}$ and a site spacing of 0.26~nm. The flux is chosen as $F=0.1$ atoms per site per second. The stated ratio then requires $h=10^7F=10^6$~s$^{-1}$. From $h=\nu e^{-E/k_BT}$,
\begin{equation}
k_BT=\frac{E}{\ln(\nu/h)}=\frac{0.4\ \text{eV}}{\ln10^7}=0.0248\ \text{eV},
\end{equation}
or $T=288$~K, near room temperature. Since $T$ is proportional to $E$ here, a 10\% error in the barrier moves this temperature by about 29~K.

On a patch of $10^6$ sites there are 10 adatoms. They make $10\times10^6=10^7$ hops per second, while $10^6\times0.1=10^5$ atoms arrive per second, and the quotient is 100. The adatom density is $1.5\times10^{10}$~cm$^{-2}$. A mean life lasts $\tau=\theta/F=10^{-4}$~s. A free walk of 100 independent hops has a root-mean-square displacement of $\sqrt{100}\times0.26=2.6$~nm, and the 17-column terrace of the model is $17\times0.26=4.4$~nm wide. For copper this width is only approximate: successive (100) layers are shifted by half a site spacing, so two successive close-packed steps, both descending and each one layer high, are not a whole number of spacings apart, and the model ignores this shift.

One assumption in doubt is perfect capture at a descending step. With an extra barrier of roughly 0.1~eV, $s=e^{-0.1/0.0248}=0.018$. Equation~\eqref{eq:barrier} then gives $R\theta=292$, so the coverage of the 17-column terrace rises from $0.96\times10^{-5}$ to $2.9\times10^{-5}$. Equation~\eqref{eq:missing} removes 6 hops and leaves $m=286$, three times the value without the barrier. The relation $m=R\theta$ is still good to about 2\% relative to the true count. It is the prediction of $\theta$ from the terrace width that changes strongly. With this barrier the coverage $10^{-5}$ would belong to $P=10$, where Eq.~\eqref{eq:barrier} gives $R\theta=102$, and not to $P=17$.

Adatoms may also meet and start an island, which the model leaves out. A meeting can begin only when an atom lands or hops so that one of five sites, its own or a nearest neighbour, is occupied by another adatom. For non-interacting adatoms in the steady state, the chance of this is at most $5\theta_{\max}$ per event. There are $m+1$ events per deposition, so
\begin{equation}
\text{meetings per deposition}\le5\,\theta_{\max}(m+1).
\end{equation}
With perfect capture, Eq.~\eqref{eq:profile} has its maximum $\theta_{\max}=2\times8\times9/10^7=1.44\times10^{-5}$, and the bound is 0.007. The simulation, which counted each pair of adatoms only once however often the two met, found 0.0004. This rests on only five pairs, so the true value could well be twice as large. With the step barrier the bound rises to 0.06. For wide terraces with perfect capture, $\theta_{\max}\approx P^2/(2R)$ and $m\approx P^2/3$, so the bound grows as $5P^4/(6R)$. It reaches one near $P=60$ at this $R$. A small bound does not by itself justify the neglect of islands. An island that does not break up keeps capturing adatoms until the advancing step reaches it, and many atoms can arrive in the meantime. While one layer grows, a stretch of the 17-column terrace as long as it is wide receives $17^2=289$ atoms. The bounds then allow about 2 meetings on this stretch with perfect capture and about 18 with the step barrier. The coverages and hop counts found here for copper therefore apply only while islands are absent or break up quickly.

Two other effects are small here. With a rough desorption energy of 3~eV, the chance of leaving the surface during a life of $10^{-4}$~s is roughly $10^{-44}$. A 10\% error in this energy changes the chance by about five powers of ten, so it is negligible in any case. The leading tunnelling correction, $(h_{\rm P}\nu_b/k_BT)^2/24$ with Planck's constant $h_{\rm P}$ and an assumed barrier frequency $\nu_b=\nu/4$, raises the hop rate by 0.7\%.

\section{Temperature and the cost of simulation}

It matters what is held fixed when the temperature changes. Heating the copper surface by 10~K at constant flux raises $R$ to $1.72\times10^7$. If the coverage stayed at $10^{-5}$, there would be 172 hops per deposition. On a terrace of fixed width it does not stay. Faster adatoms reach the steps sooner, the coverage of the 17-column terrace falls to $5.6\times10^{-6}$, and the product remains 96. Equation~\eqref{eq:terrace} shows why: with perfect capture and equally spaced steps, $m$ depends on the terrace width alone.

The ratio also measures the effort of following growth event by event. Of all events, a fraction $m/(m+1)=100/101$, or 99\%, are hops. Depositing one atomic layer on $10^6$ sites takes $10^6$ arrivals and $10^8$ hops, together $1.01\times10^8$ events. The arrivals that build the crystal are the rare events among them. Equation~\eqref{eq:balance} shows one way out: it replaces individual hops by a balance for the mean coverage, which is solved once for the whole terrace. This step from single hops to a coarser description is justified here because the adatoms do not interact and only mean values are wanted. Where meetings between adatoms decide the outcome, as in the formation of islands, the mean coverage alone does not contain the needed information about pairs.

The computed values are collected in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
Hop rate / arrival rate per site: 1e+07
Adatom coverage: 1e-05 per site
Hops per deposition, formula: 100
Hops per deposition, independent clocks: 100.2
Arrivals counted by the clocks: 1.998e+04
Std of hops between arrivals, formula: 100.5
Std of hops between arrivals, clocks: 101.4
Chance of no hop between arrivals, formula: 0.009901
Chance of no hop between arrivals, clocks: 0.01061
Hop share of all events: 0.9901
Answer if ratio were per direction: 400
Terrace period: 17 columns
Terrace coverage, linear solve: 9.6e-06 per site
Terrace hops per deposition, linear solve: 96
Simulated depositions: 1.2e+04
Simulated coverage: 9.475e-06 per site
Simulated hops per deposition: 95.33
Simulated ratio times coverage: 94.75
Simulated hops in one direction per deposition: 23.82
Simulated mean life times hop rate: 95.29
Hop barrier (rough): 0.4 eV
Total hop prefactor (rough): 1e+13 1/s
Flux: 0.1 atoms per site per s
Site spacing (rough): 0.26 nm
Temperature for the stated ratio: 288 K
Thermal energy: 0.02482 eV
Hop rate of one adatom: 1e+06 1/s
Patch size: 1e+06 sites
Adatoms on patch: 10
Hops on patch: 1e+07 1/s
Arrivals on patch: 1e+05 1/s
Mean adatom lifetime: 0.0001 s
Adatom density: 1.479e+10 1/cm2
Free-walk rms distance, formula: 2.6 nm
Free-walk rms distance, simulated: 2.61 nm
Terrace width: 4.42 nm
Events to deposit one layer on patch: 1.01e+08
Ratio when 10 K hotter: 1.718e+07
Terrace coverage when 10 K hotter: 5.589e-06 per site
Terrace hops per deposition when 10 K hotter: 96
Extra step barrier (rough): 0.1 eV
Descent rate factor: 0.01778
Coverage with step barrier: 2.918e-05 per site
Hops per deposition with step barrier: 285.6
Ratio times coverage with step barrier: 291.8
Meetings per deposition, simulated: 0.0004167
Meetings per deposition, upper bound: 0.006984
Meeting bound with step barrier: 0.0612
Desorption energy (rough): 3 eV
Desorption chance per adatom life: 3.162e-44
Wigner tunnelling increase of hop rate: 0.7232 %
\end{verbatim}
